# Debye relaxation time of a dilute polar solute from rotational diffusion

**Question**

I'm modelling chlorobenzene dilute in cyclohexane at 298 K. Each solute molecule is replaced by a rigid sphere with a permanent dipole fixed in it, and the solvent by a Newtonian liquid that sticks to the sphere. The dipoles do not interact, and induced moments are left out.

The model's parameters are assumed, not measured:

- sphere radius $a$ = 0.3 nm
- dipole moment $\mu$ = 5 × 10⁻³⁰ C m
- solvent viscosity $\eta$ = 0.001 Pa s

The field acting on each dipole is $E(t)=E_0\cos\omega t$, with $E_0$ = 10000 V/m and frequency $\nu=\omega/2\pi$ = 1 GHz. The solute concentration is 100 mol/m³, and the temperature is held fixed.

1. How fast does the mean orientation decay once the field is off, and how fast does the second Legendre moment decay?
2. What is the complex orientational polarisability at $\nu$, and at which frequency does its imaginary part peak?
3. How much power does the solute absorb per unit volume?

---

**Answer**

I use SI units and write $E=\mathrm{Re}\,(E_0e^{i\omega t})$, so that $\alpha=\alpha'-i\alpha''$ with $\alpha''>0$ for absorption. $k$ is Boltzmann's constant.

## 1. The equation for the orientations

Let $\theta$ be the angle between dipole and field, and $f(\theta,t)$ the probability per unit solid angle. The initial distribution is taken to be symmetric about the field axis, so $f$ does not depend on azimuth.

Neglect inertia: the torque on a dipole is then balanced by friction, $\text{torque}=\zeta\times\text{angular velocity}$. The energy $-\mu E\cos\theta$ gives the torque $-\mu E\sin\theta$ along increasing $\theta$. Adding diffusion with coefficient $D$, the probability flux is

$$J_\theta=-D\frac{\partial f}{\partial\theta}-\frac{\mu E}{\zeta}\sin\theta\,f .$$

In a static field, the Boltzmann distribution $f\propto e^{\mu E\cos\theta/kT}$ must carry no flux. Inserting it gives

$$D=\frac{kT}{\zeta}.$$

Conservation of probability on the sphere, written with $x=\cos\theta$, then yields the rotational Smoluchowski equation:

$$\frac{\partial f}{\partial t}=D\frac{\partial}{\partial x}\left[(1-x^2)\left(\frac{\partial f}{\partial x}-\frac{\mu E}{kT}f\right)\right].$$

## 2. Decay of the Legendre moments

Set $E=0$, multiply by $P_l(x)$ and integrate over the sphere. Two integrations by parts move the derivatives onto $P_l$; the boundary terms vanish because $1-x^2=0$ at $x=\pm1$. Legendre's equation,

$$\frac{d}{dx}\left[(1-x^2)\frac{dP_l}{dx}\right]=-l(l+1)P_l,$$

then gives

$$\frac{d\langle P_l\rangle}{dt}=-l(l+1)D\,\langle P_l\rangle,\qquad \tau_l=\frac{1}{l(l+1)D}.$$

The mean dipole along the field is $\mu\langle P_1\rangle$, so the dielectric relaxation time is $\tau=\tau_1=1/(2D)=\zeta/(2kT)$. The second moment decays with $\tau_2=\tau/3$.

## 3. Friction of the sphere

For slow rotation at angular velocity $\Omega$, the Stokes flow that sticks to the sphere and vanishes far away is

$$v_\varphi=\Omega a^3\frac{\sin\vartheta}{r^2},$$

where $\vartheta$ is measured from the rotation axis. Its shear stress at the surface is

$$\sigma_{r\varphi}=\eta r\frac{\partial}{\partial r}\left(\frac{v_\varphi}{r}\right)\bigg|_{r=a}=-3\eta\Omega\sin\vartheta .$$

Multiplying by the lever arm $a\sin\vartheta$ and integrating over the surface gives the torque

$$-\int_0^\pi 3\eta\Omega\sin\vartheta\;(a\sin\vartheta)\;2\pi a^2\sin\vartheta\,d\vartheta=-8\pi\eta a^3\Omega .$$

Hence $\zeta=8\pi\eta a^3$ and

$$\boxed{\tau=\frac{\zeta}{2kT}=\frac{4\pi\eta a^3}{kT}}$$

Now the numbers:

- Friction: $\zeta$ = 8π (0.001 Pa s)(3.00 × 10⁻¹⁰ m)³ = 6.79 × 10⁻³¹ J s.
- Thermal energy: $kT$ = 4.11 × 10⁻²¹ J.
- Diffusion coefficient: $D$ = (4.11 × 10⁻²¹ J)/(6.79 × 10⁻³¹ J s) = 6.06 × 10⁹ s⁻¹.
- First moment: $\tau$ = 1/(2 × 6.06 × 10⁹ s⁻¹) = **82.5 ps**.
- Second moment: $\tau_2=\tau/3$ = **27.5 ps**.

At fixed $\eta$ and $T$, doubling the assumed radius would multiply both times by 8.

## 4. Response to the oscillating field

Multiply the full Smoluchowski equation by $x$ and integrate:

$$\frac{d\langle x\rangle}{dt}=-2D\langle x\rangle+D\frac{\mu E}{kT}\langle1-x^2\rangle .$$

Keep terms of first order in $\mu E/kT$, whose amplitude here is 1.22 × 10⁻⁵. The last average already multiplies $E$, so it takes its isotropic value, $1-1/3=2/3$. With $\tau=1/(2D)$,

$$\tau\frac{d\langle x\rangle}{dt}+\langle x\rangle=\frac{\mu E}{3kT}.$$

After the transient has decayed, $\mu\langle x\rangle=\mathrm{Re}\,(\alpha E_0e^{i\omega t})$, with

$$\boxed{\alpha(\omega)=\frac{\mu^2}{3kT}\,\frac{1}{1+i\omega\tau}}$$

Separating real and imaginary parts gives

$$\alpha'=\frac{\alpha_0}{1+\omega^2\tau^2},\qquad \alpha''=\frac{\alpha_0\,\omega\tau}{1+\omega^2\tau^2},\qquad \alpha_0=\frac{\mu^2}{3kT}.$$

For the given data:

- Static value: $\alpha_0$ = (5 × 10⁻³⁰ C m)²/(3 × 4.11 × 10⁻²¹ J) = 2.03 × 10⁻³⁹ C m²/V, since 1 J = 1 C V.
- Phase parameter: $\omega\tau$ = 2π (1.00 × 10⁹ s⁻¹)(8.25 × 10⁻¹¹ s) = 0.518.
- Real part: $\alpha'$ = **1.60 × 10⁻³⁹ C m²/V**.
- Imaginary part: $\alpha''$ = **8.27 × 10⁻⁴⁰ C m²/V**.

The derivative of $s/(1+s^2)$ is $(1-s^2)/(1+s^2)^2$, so $\alpha''$ peaks at $s=\omega\tau=1$. The peak frequency is

$$\nu_{\max}=\frac{1}{2\pi\tau},$$

which equals **1.93 GHz**. The applied frequency lies below it.

## 5. Absorbed power

The mean dipole along the field is $p(t)=E_0(\alpha'\cos\omega t+\alpha''\sin\omega t)$. The field does work at the rate $E\,dp/dt$. Over a full period the $\alpha'$ term averages to zero, and the $\alpha''$ term leaves

$$\overline{P}=\frac{1}{2}\,\omega\,\alpha''E_0^2 .$$

Per molecule this is ½ (6.28 × 10⁹ s⁻¹)(8.27 × 10⁻⁴⁰ C m²/V)(10000 V/m)² = 2.60 × 10⁻²² W, since 1 C V/s = 1 W.

The number density is the concentration times Avogadro's constant, $n$ = 6.02 × 10²⁵ m⁻³. Because the dipoles do not interact, their powers add:

$$n\overline{P}=\frac{1}{2}\,n\,\omega\,\alpha''E_0^2,$$

which gives **1.57 × 10⁴ W/m³** for the model solution.